# Oxygen Pressure for Stoichiometric Alumina in Reactive Sputtering

## Question

An alumina film is grown by sputtering an aluminium target in argon to which some oxygen has been added. Aluminium atoms reach the film at the flux $J_M=1.0\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}$, and all of them stay. The gas temperature is $T=300$ K.

Of the O$_2$ molecules that strike the film, a fraction $a=0.1$ is incorporated, with both atoms kept. This uptake is an average over the film surface while the film grows with the composition Al$_2$O$_3$. The pressure $p$ is the partial pressure of oxygen at the film. Except in part (f), oxygen arrives only as O$_2$ molecules with a Maxwell velocity distribution.

Data: O$_2$ molecular mass $m=5.313\times10^{-26}$ kg; $k=1.381\times10^{-23}$ J/K; elementary charge $e=1.602\times10^{-19}$ C.

## (a) Atom balance

**Find the flux of O$_2$ molecules that must strike the film.**

**Answer.** Write the reaction as $\alpha\,\mathrm{Al}+\beta\,\mathrm{O_2}\to\gamma\,\mathrm{Al_2O_3}$. Conservation of aluminium gives $\alpha=2\gamma$, and conservation of oxygen gives $2\beta=3\gamma$. Hence

$$\frac{\beta}{\alpha}=\frac{3\gamma/2}{2\gamma}=\frac34 .$$

The film must therefore incorporate O$_2$ at the rate

$$J_{\rm up}=\tfrac34 J_M=7.5\times10^{14}\ \mathrm{cm^{-2}\,s^{-1}} .$$

Only the fraction $a$ of the incident molecules is kept, so $aJ_{\rm O_2}=J_{\rm up}$ and

$$J_{\rm O_2}=\frac{3J_M}{4a}=7.5\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}} .\tag{1}$$

## (b) From flux to pressure

**Derive the rate at which molecules of an ideal gas strike a surface, in terms of $p$, $m$ and $T$.**

**Answer.** Let $z$ be the direction towards the surface and $n$ the number density. The velocity component $v_z$ has the normalised distribution

$$f(v_z)=\left(\frac{m}{2\pi kT}\right)^{1/2}\exp\left(-\frac{mv_z^2}{2kT}\right).$$

In a time $dt$, molecules with a given $v_z>0$ reach the surface if they start within a distance $v_z\,dt$ of it. They contribute $n v_z f(v_z)\,dv_z$ to the flux. Molecules with $v_z<0$ move away and do not contribute, so

$$J_{\rm O_2}=n\left(\frac{m}{2\pi kT}\right)^{1/2}\int_0^\infty v_z\exp\left(-\frac{mv_z^2}{2kT}\right)dv_z .$$

With $s=mv_z^2/(2kT)$ we have $v_z\,dv_z=(kT/m)\,ds$. The integral is $(kT/m)\int_0^\infty e^{-s}ds=kT/m$, which gives

$$J_{\rm O_2}=n\left(\frac{m}{2\pi kT}\right)^{1/2}\frac{kT}{m}=n\sqrt{\frac{kT}{2\pi m}} .$$

The ideal-gas law $n=p/(kT)$ then yields

$$J_{\rm O_2}=\frac{p}{kT}\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .\tag{2}$$

Equation (2) treats the gas in front of the surface as undisturbed, with as many molecules leaving as arriving. A film that keeps one tenth of them thins the returning half. If the others return with thermal speeds, the actual density at the film is about 5 % lower for the same impact rate. This small correction is neglected below.

The same flux can be written with the mean speed $\bar v$. Averaging $v$ over the three-dimensional Maxwell distribution gives

$$\bar v=4\pi\left(\frac{m}{2\pi kT}\right)^{3/2}\int_0^\infty v^3e^{-mv^2/(2kT)}dv .$$

The integral equals $2(kT/m)^2$, as the substitution $s=mv^2/(2kT)$ shows. Therefore

$$\bar v=\frac{8\pi}{(2\pi)^{3/2}}\sqrt{\frac{kT}{m}}=\sqrt{\frac{8kT}{\pi m}},\qquad J_{\rm O_2}=\frac{n\bar v}{4} .$$

## (c) The required pressure

**Show that the film needs an oxygen pressure near 3 mPa. State how the result depends on $a$ and $T$, and explain what happens to $a$ if the pressure is raised further. Find the growth rate for a film density of roughly $3.0\ \mathrm{g/cm^3}$.**

**Answer.** Equating (1) and (2) and solving for the pressure gives

$$p_1=\frac{3J_M}{4a}\sqrt{2\pi mkT} .\tag{3}$$

The subscript marks this value for later use. For the numbers, the mean speed at 300 K is $\bar v=445.5$ m/s, or $4.455\times10^4$ cm/s. The density is

$$n=\frac{4J_{\rm O_2}}{\bar v}=\frac{4(7.5\times10^{15})}{4.455\times10^4}=6.73\times10^{11}\ \mathrm{cm^{-3}} .$$

In SI units this is $6.73\times10^{17}\ \mathrm{m^{-3}}$, so

$$p_1=nkT=(6.73\times10^{17})(1.381\times10^{-23})(300)\ \mathrm{Pa}=2.79\ \mathrm{mPa},$$

or $2.09\times10^{-5}$ Torr. Since $a$ is given to one digit, the proper statement is "near 3 mPa".

A particle simulation checks the impact rate and the atom count, with the uptake and the metal flux taken as given. Four million molecules with Maxwell velocities were placed at this density in front of a surface, and those that struck it were captured at random with probability 0.1. With aluminium arriving at random at the mean flux $J_M$, the film had O/Al $=1.505$. The difference from 1.5 is smaller than the relative counting noise of about 0.8 %.

At fixed $J_M$ and $T$, the pressure varies as $1/a$: an uptake of 0.05 would double it. At fixed $J_M$ and $a$ it varies as $\sqrt T$. Warmer molecules are faster, but a gas at given pressure contains fewer of them, and the second effect is the stronger.

The uptake must not be treated as a constant when the pressure rises above $p_1$. If the film stays fully oxidised and retains no oxygen beyond Al$_2$O$_3$, the incorporated flux stays at $\tfrac34J_M$. The uptake then falls as

$$a=\frac{3J_M}{4J_{\rm O_2}}\propto\frac1p .$$

Under this assumption a stoichiometric film is compatible with a range of pressures, and the stated value $a=0.1$ selects one of them.

For the growth rate, each formula unit contains two aluminium atoms, so $J_M/2=5.0\times10^{14}$ units are added per $\mathrm{cm^2}$ and second. One unit has a mass of 101.96 atomic mass units, or $1.693\times10^{-22}$ g. The thickness grows at

$$\frac{(5.0\times10^{14})(1.693\times10^{-22})}{3.0}\ \mathrm{cm/s}=2.8\times10^{-8}\ \mathrm{cm/s}=0.28\ \mathrm{nm/s}.$$

## (d) A different meaning of the uptake

**Suppose instead that 0.1 is the uptake $a_0$ of bare aluminium, and that oxidised surface takes up no oxygen. Arriving metal buries what lies beneath it. Find the film composition at the pressure $p_1$, and the pressures at which 95 % and 99 % of the metal is oxidised.**

**Answer.** Let $h$ be the oxidised fraction of the surface and $N$ the number of surface metal atoms per unit area. We use a mean-field model, in which arrivals are spread evenly and bare and oxidised sites are uncorrelated.

Oxygen is captured at the rate $a_0J_{\rm O_2}(1-h)$. Since one aluminium atom needs $3/4$ of an O$_2$ molecule, each captured molecule oxidises $4/3$ aluminium atoms. Metal landing on oxide turns that site into bare metal, at the rate $J_Mh$. Metal landing on bare metal changes nothing. Hence

$$N\frac{dh}{dt}=\tfrac43a_0J_{\rm O_2}(1-h)-J_Mh .\tag{4}$$

The coefficient of $h$ on the right is negative, so $h$ relaxes to its steady value. Setting the derivative to zero and dividing by $J_M$,

$$x(1-h)=h,\qquad x=\frac{4a_0J_{\rm O_2}}{3J_M},\qquad h=\frac{x}{1+x} .\tag{5}$$

The composition follows from the captured oxygen atoms, two per molecule:

$$\frac{\rm O}{\rm Al}=\frac{2a_0J_{\rm O_2}(1-h)}{J_M}=\tfrac32x(1-h)=\tfrac32h .$$

The last step uses (5). The flux is proportional to the pressure, and (1) shows that $x=1$ at $p_1$ when $a_0=0.1$. Thus $x=p/p_1$. At $p=p_1$ we find $h=0.50$ and O/Al $=0.75$: the film has half the oxygen it needs.

To reach a given $h$, solve (5) for the pressure:

$$p=p_1\frac{h}{1-h} .$$

For $h=0.95$ the factor is 19 and $p=53$ mPa. For $h=0.99$ it is 99 and $p=276$ mPa. At low pressure, $h\approx p/p_1$, because most of the surface is still bare. At high pressure, $1-h\approx p_1/p$, so this model approaches full stoichiometry without reaching it at any finite pressure.

There is no conflict with (3). The effective uptake is $a_0(1-h)$, which is only 0.05 at $p_1$. The claim of part (c) therefore requires the effective uptake of the growing oxide to be 0.1. In the present model, where oxidised surface takes up nothing, it fails if 0.1 is the uptake of clean metal. A larger $a_0$ does not remove the difficulty: since $a_0\le1$, the effective uptake cannot exceed $1-h$, which is below 0.1 once more than 90 % of the surface is oxidised. An uptake of 0.1 by a nearly stoichiometric film therefore lies outside this model.

## (e) Oxidation of the target

**Return to an effective film uptake of 0.1. Suppose that $J_M=1.0\times10^{15}\ \mathrm{cm^{-2}\,s^{-1}}$ is the flux from a clean target, and that the target also oxidises. Its bare metal has an uptake of 0.1 and its oxide has none. The ion current density is $10\ \mathrm{mA/cm^2}$, and an ion removes 0.60 aluminium atoms from metal but 0.03 from oxide. The ion current and the fraction of sputtered metal that reaches the film are held fixed, and the oxygen pressure is the same at target and film. Find the pressure at which the film is stoichiometric.**

**Answer.** Each ion is taken to carry one elementary charge, and secondary electrons are left out of the current. The ion flux is

$$J_i=\frac{0.010}{1.602\times10^{-19}}=6.24\times10^{16}\ \mathrm{cm^{-2}\,s^{-1}} .$$

Let $g$ be the oxidised fraction of the target. Oxidation proceeds as in (4), but oxide is now removed by ions, and its removal exposes metal. In the steady state

$$\tfrac43aJ_{\rm O_2}(1-g)=0.03\,J_i\,g .$$

Define $u=p/p_1$. By (1), the first coefficient is $\tfrac43aJ_{\rm O_2}=uJ_M$. Dividing by $J_M$ gives

$$u(1-g)=\ell g,\qquad \ell=\frac{0.03J_i}{J_M}=1.872,\qquad g=\frac{u}{u+\ell} .\tag{6}$$

At the original pressure, $u=1$ and $g=0.348$. The metal flux relative to that from a clean target is

$$r=(1-g)+bg,\qquad b=\frac{0.03}{0.60}=0.05 .$$

For $g=0.348$ this gives $r=0.669$, so the flux has fallen to $6.7\times10^{14}\ \mathrm{cm^{-2}\,s^{-1}}$. Less metal needs less oxygen, and $p_1$ is no longer the pressure sought.

Equation (3) says that the required pressure is proportional to the actual metal flux. The self-consistent condition is therefore $u=r$. Inserting (6),

$$u=1-(1-b)\frac{u}{u+\ell} .$$

Multiply by $u+\ell$:

$$u^2+\ell u=u+\ell-(1-b)u=\ell+bu ,$$

$$u^2+(\ell-b)u-\ell=0 .\tag{7}$$

The product of the roots is $-\ell<0$, so there is one positive root:

$$u=\frac{-(\ell-b)+\sqrt{(\ell-b)^2+4\ell}}{2}=\frac{-1.822+3.288}{2}=0.733 .$$

The pressure is $0.733\times2.79=2.04$ mPa, which is 27 % below $p_1$, and (6) gives $g=0.281$. This reduction depends on the uptake assumed for the bare target: a larger value would oxidise more of the target and lower the pressure further.

Two limits check (7). If ions clean the target very rapidly, $\ell\to\infty$, the terms in $\ell$ dominate and $u\to1$, which restores part (c). If the oxide gave up metal as readily as the bare target does, then $b=1$ and (7) becomes $(u-1)(u+\ell)=0$. The positive root is again $u=1$, because oxidation would not change the metal flux.

The calculation omits oxygen carried to the film by sputtered oxide. At the solution, 1.9 % of the metal leaves as oxide. If all of its oxygen arrived with it, the demand on the gas would fall by that same fraction at fixed target state.

## (f) Gas temperature, depletion and atomic oxygen

**Return to the fixed metal flux of part (c). Estimate separately the effects of (i) a gas temperature of 500 K; (ii) oxygen diffusion across 10 cm of argon at 400 mPa, using the rough diffusivity $0.2\ \mathrm{cm^2/s}$ at atmospheric pressure; and (iii) oxygen atoms with 1 % of the O$_2$ density and complete uptake. Use 300 K in (ii) and (iii). Then judge the result for a real sputtering system.**

**Answer.** (i) With both fluxes and the uptake fixed, (3) gives

$$p=2.79\sqrt{500/300}=3.60\ \mathrm{mPa}.$$

(ii) At fixed temperature the diffusivity is inversely proportional to the gas pressure. Argon dominates the pressure here, so $D=5.07\times10^4\ \mathrm{cm^2/s}$. For steady one-dimensional diffusion over a distance $L$, the flux $J_{\rm up}$ requires a density difference $J_{\rm up}L/D$. Multiplying by $kT$,

$$\Delta p=\frac{J_{\rm up}LkT}{D}=0.61\ \mathrm{mPa} .$$

The pressure far from the film must then be 3.40 mPa, which is 22 % above its value at the film. The simple kinetic estimate $D=\lambda\bar v/3$ gives $\lambda=3.4$ cm, which is only a rough measure of the free path. The gap is just a few free paths wide, so diffusion theory gives the size of the effect rather than a precise correction.

(iii) An oxygen atom has half the mass of O$_2$, so its mean speed is $\sqrt2$ times larger at the same temperature. The atomic flux is

$$0.01\sqrt2\,J_{\rm O_2}=1.06\times10^{14}\ \mathrm{cm^{-2}\,s^{-1}} .$$

The film needs $\tfrac32J_M=1.5\times10^{15}$ oxygen atoms per $\mathrm{cm^2}$ and second. The atoms supply 7.1 % of this, and lower the required O$_2$ pressure by about 7 %.

**Comparison with a real system.** The parameters describe reactive magnetron sputtering of aluminium. The argon pressure, ion current and yields are rough typical values, while the uptake is a given number that depends on the state of the surface. In this example the required oxygen pressure at the film is only 0.7 % of the argon pressure. The assumption most open to doubt is a known, fixed uptake. If 0.1 refers to clean metal, the model of part (d) raises the pressure from 2.8 to 53 mPa for 95 % oxidation at fixed metal flux. Target oxidation as in part (e) would reduce the metal flux, and with it this higher pressure. The other effects, taken one at a time with the stated inputs, shift the value of 2.8 mPa by less than one third. The value near 3 mPa is thus a local flux balance for a specified effective uptake. It does not fix the oxygen inflow, which also depends on pumping and on uptake by the other surfaces.

The computed values are collected in the numerical output below.

## Computed results

```
INPUTS
Metal flux: 1.00e+15 cm^-2 s^-1
O2 uptake per incident molecule: 0.10
Gas temperature: 300 K
O2 molecular mass: 5.3134e-26 kg
FLUX BALANCE
O2 molecules needed per Al atom: 0.75
Required O2 uptake flux: 7.500e+14 cm^-2 s^-1
Required O2 impinging flux: 7.500e+15 cm^-2 s^-1
Mean O2 speed: 445.5 m/s
O2 number density: 6.733e+11 cm^-3
Impinging flux per mPa: 2.689e+15 cm^-2 s^-1 mPa^-1
Required O2 pressure: 2.789 mPa
Same pressure: 2.092e-05 Torr
Simulated film O/Al at this pressure: 1.505
Film density (rough input): 3.0 g/cm3
Film growth rate: 0.282 nm/s
IF 0.1 IS THE BARE-METAL UPTAKE
Oxidised fraction at required pressure: 0.500
Film O/Al at required pressure: 0.750
Pressure for 95 % oxidation: 53.0 mPa
Pressure for 99 % oxidation: 276.1 mPa
TARGET OXIDATION (rough inputs)
Ion current density: 10 mA/cm2
Al yield, metal target: 0.60 atoms/ion
Al yield, oxidised target: 0.03 atoms/ion
Film flux / clean-target emitted flux: 0.0267
Target oxidised fraction at required pressure: 0.348
Metal flux left at that pressure: 6.693e+14 cm^-2 s^-1
Self-consistent O2 pressure: 2.044 mPa
Target oxidised fraction there: 0.281
Share of metal leaving as oxide there: 1.92 %
OTHER NEGLECTED EFFECTS (rough inputs)
Warm gas temperature: 500 K
Required pressure in warm gas: 3.601 mPa
Argon pressure: 400 mPa
Diffusion gap: 10 cm
O2 diffusivity in argon: 5.066e+04 cm2/s
Free path estimated from diffusivity: 3.41 cm
Extra O2 pressure far from film: 0.613 mPa
O2 pressure far from film: 3.402 mPa
Density ratio O/O2: 1.0 %
Share of needed oxygen from O atoms: 7.07 %
```
